# The Morse Green function from the radial oscillator

## 1. Premises and conventions

A nonrelativistic particle of mass $m$ moves on the whole line $-\infty<x<\infty$ with the Hamiltonian

$$H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}+V(x),\qquad V(x)=D\left(e^{-2ax}-2e^{-ax}\right),\tag{1}$$

where $D>0$ and $a>0$. Since $V=D(e^{-ax}-1)^2-D$, the potential has its minimum $-D$ at $x=0$. It grows without bound as $x\to-\infty$ and tends to zero as $x\to+\infty$.

The Green function is defined as the kernel of $(H-E)^{-1}$:

$$(H-E)\,G(x,x';E)=\delta(x-x'),\qquad G\to0\ \text{ as }\ x\to\pm\infty.\tag{2}$$

We use one energy scale and two pure numbers,

$$\varepsilon=\frac{\hbar^2a^2}{2m},\qquad L=\frac{\sqrt{2mD}}{a\hbar},\qquad \mu=\frac{\sqrt{-2mE}}{a\hbar},\tag{3}$$

so that $D=\varepsilon L^2$ and $E=-\varepsilon\mu^2$. For $E$ off the half-line $[0,\infty)$, the root is chosen with $\operatorname{Re}\mu>0$. Sections 2 to 6 take real $E<-D$, which means $\mu>L$. Section 7 lifts this restriction.

## 2. A new coordinate and a new clock

Because $H\ge-D>E$, the inverse of $H-E$ is a convergent integral over imaginary time $\tau$:

$$G(x,x';E)=\frac1\hbar\int_0^\infty d\tau\,\langle x|e^{-\tau(H-E)/\hbar}|x'\rangle .$$

The integrand is a sum over paths from $x'$ to $x$ with weight $e^{-S/\hbar}$, where

$$S=\int\left[\frac m2\left(\frac{dx}{d\tau}\right)^2+V(x)-E\right]d\tau .$$

> **Predict.** Which coordinate turns the potential into a polynomial? What does it do to the kinetic term?

Both exponentials are powers of $e^{-ax}$, so we set

$$z=\rho^2=2Le^{-ax},\qquad 0<\rho<\infty .\tag{4}$$

This map reverses the order of points: $x\to+\infty$ becomes $\rho\to0$, and $x\to-\infty$ becomes $\rho\to\infty$. Substituting $e^{-ax}=\rho^2/2L$ and $dx=-2\,d\rho/(a\rho)$ gives

$$\frac S\hbar=\int\left[\frac{\hbar}{\varepsilon\rho^2}\left(\frac{d\rho}{d\tau}\right)^2+\frac\varepsilon\hbar\left(\frac{\rho^4}{4}-L\rho^2+\mu^2\right)\right]d\tau .$$

The potential is now a polynomial, but the mass depends on position.

> **Predict.** Let the clock run at a rate that depends on $\rho$. Which rate makes the mass constant, and what becomes of the quartic term?

Define a dimensionless pseudotime $s$ along each path by $ds=\varepsilon\rho^2\,d\tau/2\hbar$. The kinetic term is then multiplied by $ds/d\tau$, and the potential terms are divided by it:

$$\frac S\hbar=\int\left[\frac12\left(\frac{d\rho}{ds}\right)^2+\frac{\rho^2}{2}+\frac{(2\mu)^2}{2\rho^2}-2L\right]ds .\tag{5}$$

This is the action of a radial oscillator of unit mass and unit frequency. The Morse energy has become an angular momentum $2\mu$, and the attractive part of the Morse potential has become the oscillator's energy $2L$.

## 3. The measure and the prefactor

Equation (5) transforms the action of a smooth path. To fix the measure of the path integral as well, we apply the same substitution to the differential equation (2). From (4), $d/dx=-az\,\partial_z=-\tfrac12a\rho\,\partial_\rho$, so

$$H-E=\varepsilon\left[-(z\partial_z)^2+\frac{z^2}{4}-Lz+\mu^2\right].\tag{6}$$

Now use $(z\partial_z)^2=\tfrac14\rho^2(\partial_\rho^2+\rho^{-1}\partial_\rho)$ and take the factor $\rho^2/2$ out to the left:

$$H-E=\frac{\varepsilon\rho^2}{2}\left(\mathcal H_\nu-2L\right),\qquad \nu=2\mu,\tag{7}$$

$$\mathcal H_\nu=-\frac12\left(\partial_\rho^2+\frac1\rho\,\partial_\rho-\frac{\nu^2}{\rho^2}\right)+\frac{\rho^2}{2}.$$

The operator $\mathcal H_\nu$ is the radial Hamiltonian of a two-dimensional oscillator, symmetric with respect to the measure $\rho\,d\rho$. No angle is present, so $\nu$ need not be an integer. Near the origin its solutions behave as $\rho^{\nu}$ or $\rho^{-\nu}$, and the condition in (2) at $x\to+\infty$ selects $\rho^\nu$.

To pass to the flat measure $d\rho$, multiply the functions by $\sqrt\rho$. This removes the first derivative and changes the centrifugal term to $(\nu^2-\tfrac14)/2\rho^2$. The flat measure therefore requires a term $-1/8\rho^2$ that the substitution in (5) does not supply.

> **Predict.** The delta function in (2) also transforms. Does a power of $\rho$ remain between $G$ and the oscillator's Green function?

The delta function becomes $\delta(x-x')=\tfrac12a\rho\,\delta(\rho-\rho')$. Dividing (2) by $\varepsilon\rho^2/2$ leaves $(a/\varepsilon)\,\delta(\rho-\rho')/\rho$ on the right, and $\delta(\rho-\rho')/\rho$ is the unit kernel for the measure $\rho\,d\rho$. The two Green functions thus differ by a constant factor:

$$G=\frac a\varepsilon\,g,\qquad(\mathcal H_\nu-2L)\,g=\frac{\delta(\rho-\rho')}{\rho}.\tag{8}$$

Let $K_\nu(\rho,\rho';s)$ be the kernel of $e^{-s\mathcal H_\nu}$ in the same measure. Then

$$g=\int_0^\infty ds\;e^{2Ls}K_\nu(\rho,\rho';s).\tag{9}$$

Indeed, $\mathcal H_\nu-2L$ acts on the integrand as $-\partial_s$. The lower limit supplies the unit kernel, and the upper limit contributes nothing if the integrand decays, which Section 5 verifies.

## 4. The oscillator's path integral

Divide $s$ into $N$ slices of length $\eta=s/N$. Without the term $\rho^2/2$, the operator $\mathcal H_\nu$ has the Bessel functions $J_\nu(k\rho)$ as eigenfunctions, with eigenvalues $k^2/2$. The Hankel transform and Weber's integral, valid for $\nu>-1$ and $\eta>0$, give the free kernel of one slice:

$$\int_0^\infty k\,dk\;e^{-\eta k^2/2}J_\nu(k\rho)J_\nu(k\rho')=\frac1\eta\,e^{-(\rho^2+\rho'^2)/2\eta}\,I_\nu\!\left(\frac{\rho\rho'}{\eta}\right).$$

Here $I_\nu$ is the modified Bessel function. We share the oscillator potential equally between the two ends of the slice, which multiplies this kernel by $e^{-\eta(\rho^2+\rho'^2)/4}$:

$$T(\rho,\rho')=\frac1\eta\exp\left[-\left(\frac1\eta+\frac\eta2\right)\frac{\rho^2+\rho'^2}{2}\right]I_\nu\!\left(\frac{\rho\rho'}{\eta}\right).$$

The free operator and the potential are both nonnegative, so the Trotter product formula applies. With $\rho_0=\rho'$ and $\rho_N=\rho$, it defines the path integral:

$$K_\nu=\lim_{N\to\infty}\int\prod_{j=1}^{N-1}\rho_j\,d\rho_j\;\prod_{j=1}^{N}T(\rho_j,\rho_{j-1}).\tag{10}$$

> **Predict.** Each slice is a Gaussian times a Bessel function. What form results when two slices are joined, and which parameter adds?

The form is preserved. To see this, introduce the family

$$F_\theta(\rho,\rho')=\frac{\Omega}{\sinh\theta}\exp\left[-\frac\Omega2(\rho^2+\rho'^2)\coth\theta\right]I_\nu\!\left(\frac{\Omega\rho\rho'}{\sinh\theta}\right).$$

The slice $T$ equals $F_\theta$ when $\Omega/\sinh\theta=1/\eta$ and $\Omega\coth\theta=1/\eta+\eta/2$. Dividing these conditions gives $\cosh\theta=1+\eta^2/2$, and hence

$$\sinh\frac\theta2=\frac\eta2,\qquad\Omega=\sqrt{1+\frac{\eta^2}{4}}.\tag{11}$$

Two members with the same $\Omega$ are joined by Weber's integral for modified Bessel functions, valid for $p>0$ and $\nu>-1$:

$$\int_0^\infty r\,dr\;e^{-pr^2}I_\nu(b_1r)I_\nu(b_2r)=\frac1{2p}\exp\left(\frac{b_1^2+b_2^2}{4p}\right)I_\nu\!\left(\frac{b_1b_2}{2p}\right).$$

In the product $F_{\theta_1}(\rho,r)F_{\theta_2}(r,\rho')$ the constants are

$$b_1=\frac{\Omega\rho}{\sinh\theta_1},\qquad b_2=\frac{\Omega\rho'}{\sinh\theta_2},\qquad 2p=\frac{\Omega\sinh(\theta_1+\theta_2)}{\sinh\theta_1\sinh\theta_2}.$$

The new prefactor is therefore $\Omega/\sinh(\theta_1+\theta_2)$, and the new Bessel argument is $\rho\rho'$ times that prefactor. The coefficient of $-\Omega\rho^2/2$ in the exponent is

$$\coth\theta_1-\frac{\sinh\theta_2}{\sinh\theta_1\sinh(\theta_1+\theta_2)}=\coth(\theta_1+\theta_2),$$

and the same holds for $\rho'^2$ with the indexes exchanged. The joined kernel is $F_{\theta_1+\theta_2}$, so the parameter $\theta$ adds.

By induction, the $N$ slices in (10) give $F_{N\theta}$. As $N\to\infty$, equation (11) gives $\Omega\to1$ and $N\theta\to s$. Written with $z=\rho^2$ and $z'=\rho'^2$, the result is

$$K_\nu=\frac1{\sinh s}\exp\left[-\frac{z+z'}{2}\coth s\right]I_{2\mu}\!\left(\frac{\sqrt{zz'}}{\sinh s}\right).\tag{12}$$

## 5. Convergence and boundary behaviour

> **Predict.** The factor $e^{2Ls}$ in (9) grows with $s$. For which $\mu$ does the kernel overcome it?

For small argument, $I_{2\mu}(w)\simeq(w/2)^{2\mu}/\Gamma(1+2\mu)$. At large $s$, the kernel (12) therefore falls as $e^{-(1+2\mu)s}$, and the integrand of (9) falls as $e^{-2\beta s}$, where

$$\beta=\tfrac12+\mu-L .\tag{13}$$

The integral converges for $\beta>0$, which our premise $\mu>L$ ensures.

For the boundary behaviour, use the inequality $I_{2\mu}(w)\le(w/2)^{2\mu}e^{w}/\Gamma(1+2\mu)$, valid for $w>0$ and $\mu>0$. When $z\ge16z'$, we have $\sqrt{zz'}/\sinh s\le\tfrac14z\coth s$. The integrand of (9) is then bounded by

$$\frac{(zz')^\mu}{\Gamma(1+2\mu)}\,\frac{e^{2Ls}\,e^{-(z/4)\coth s}}{(2\sinh s)^{2\mu}\sinh s},$$

which is integrable over $s$. Consequently $g$ vanishes when the larger of its two arguments tends to infinity and when the smaller tends to zero, as (2) requires. By dominated convergence, the limit of $g/z'^\mu$ as $z'\to0$ may be taken under the integral.

## 6. The pseudotime integral

> **Predict.** For $z\ne z'$, the function $g$ solves a homogeneous equation in each variable. How much of the integral (9) remains to be calculated?

One constant remains, as the following argument shows. Let the operator (6) annihilate a function $f=z^\mu e^{-z/2}w(z)$. Carrying out the derivatives gives Kummer's equation,

$$zw''+(1+2\mu-z)\,w'-\beta w=0 .$$

For $\beta>0$, two independent solutions are ${}_1F_1(\beta;1+2\mu;z)$, which equals 1 at $z=0$, and Tricomi's function $U$, given by

$$\Gamma(\beta)\,U(\beta,1+2\mu,z)=\int_0^\infty dt\;e^{-zt}\,t^{\beta-1}(1+t)^{2\mu-\beta}.\tag{14}$$

They define the Whittaker functions $M_{L,\mu}$ and $W_{L,\mu}$ through

$$f_M(z)=z^{-1/2}M_{L,\mu}(z)=z^\mu e^{-z/2}\,{}_1F_1(\beta;1+2\mu;z),$$

$$f_W(z)=z^{-1/2}W_{L,\mu}(z)=z^\mu e^{-z/2}\,U(\beta,1+2\mu,z).$$

The solution $f_M$ vanishes as $z^\mu$ at the origin and grows at infinity. The solution $f_W$ decays as $z^{L-1/2}e^{-z/2}$ at infinity and diverges at the origin.

Take $z>z'$. The decay found in Section 5 selects $f_W$ in the variable $z$. Since (12) is symmetric, $g$ solves the same equation in $z'$, where its vanishing at the origin selects $f_M$. Hence

$$g=C\,f_W(z)\,f_M(z'),\qquad z>z',\tag{15}$$

with $C$ independent of both points. To find $C$, divide by $z'^\mu$ and let $z'\to0$ in (9) and (15):

$$C\,f_W(z)=\frac{z^\mu}{\Gamma(1+2\mu)}\int_0^\infty ds\;\frac{e^{2Ls}\,e^{-(z/2)\coth s}}{(2\sinh s)^{2\mu}\sinh s}.$$

> **Predict.** Which substitution turns this integral into (14)?

Matching the exponentials requires $\coth s=1+2t$, with $t$ running from $\infty$ to $0$. It follows that

$$e^{2s}=\frac{1+t}{t},\qquad\frac1{\sinh^2s}=4t(1+t),\qquad ds=-\frac{dt}{2t(1+t)}.$$

The powers of 2 cancel, and the integral becomes

$$e^{-z/2}\int_0^\infty dt\;e^{-zt}\,t^{\mu-L-1/2}(1+t)^{\mu+L-1/2}=e^{-z/2}\,\Gamma(\beta)\,U(\beta,1+2\mu,z).$$

Comparison with the definition of $f_W$ gives

$$C=\frac{\Gamma(\beta)}{\Gamma(1+2\mu)}.\tag{16}$$

## 7. The Green function

> **Predict.** Let $x_<$ and $x_>$ be the smaller and the larger of $x$ and $x'$. Which of them belongs in $W_{L,\mu}$?

The map (4) reverses order, so the larger $z$ belongs to $x_<$, and this point goes into $W_{L,\mu}$. The remaining factors are $a/\varepsilon=2m/\hbar^2a$ and $(zz')^{-1/2}=e^{a(x+x')/2}/2L$. Equations (8), (15) and (16) combine to give

$$\boxed{\begin{aligned}G(x,x';E)={}&\frac{m}{\hbar^2aL}\,\frac{\Gamma(\tfrac12+\mu-L)}{\Gamma(1+2\mu)}\;e^{a(x+x')/2}\\&\times W_{L,\mu}\!\left(2Le^{-ax_<}\right)M_{L,\mu}\!\left(2Le^{-ax_>}\right).\end{aligned}}\tag{17}$$

Now continue (17) analytically to $\operatorname{Re}\mu>0$. It still solves the homogeneous equation for $x\ne x'$ and still decays at both ends. Integrating (2) across $x'$ requires in addition that $\partial_xG$ jump by $-2m/\hbar^2$. The Wronskian of the Whittaker functions gives

$$z\left(f_Wf_M'-f_W'f_M\right)=\frac{\Gamma(1+2\mu)}{\Gamma(\beta)}=\frac1C .$$

With $\partial_x=-az\,\partial_z$, the jump is $(a/\varepsilon)\,C\,(-a/C)=-2m/\hbar^2$, as required.

Wherever $\Gamma(\beta)$ is finite, the Wronskian is nonzero, so no homogeneous solution decays at both ends and the solution of (2) is unique. Thus (17) is the Green function of (1) for every $E$ off $[0,\infty)$, apart from the poles of $\Gamma(\beta)$.

## 8. Poles and bound states

> **Predict.** The gamma function has infinitely many poles. How many of them are Morse levels?

For $\operatorname{Re}\mu>0$, the factors of (17) other than $\Gamma(\beta)$ are analytic in $\mu$. The poles lie at $\beta=-n$ with $n=0,1,2,\dots$, which in oscillator language reads $2L=2n+1+\nu$. Here $L$ is fixed by the potential, so this condition determines $\mu$:

$$\mu_n=L-n-\tfrac12 .$$

The requirement $\mu_n>0$ ends the sequence:

$$\boxed{E_n=-\frac{\hbar^2a^2}{2m}\left(L-n-\tfrac12\right)^2,\qquad 0\le n<L-\tfrac12 .}\tag{18}$$

The number of these levels is finite, and there is none for $L\le\tfrac12$. If $\mu_n=0$, the solution tends to a nonzero constant as $x\to+\infty$ and cannot be normalised, so the inequality is strict.

> **Predict.** Near a level, the spectral theorem gives $G\simeq\psi_n(x)\psi_n(x')/(E_n-E)$ for real normalised $\psi_n$. How can the unsymmetric product in (17) take this form?

At a pole the Wronskian vanishes, and the two solutions become proportional to the same generalised Laguerre polynomial $\mathcal L_n^{(2\mu)}$:

$$U(-n,1+2\mu,z)=(-1)^n\,n!\,\mathcal L_n^{(2\mu)}(z),$$

$${}_1F_1(-n;1+2\mu;z)=\frac{n!\,\Gamma(1+2\mu)}{\Gamma(n+1+2\mu)}\,\mathcal L_n^{(2\mu)}(z).$$

Near the pole, $\beta+n=\mu-\mu_n$ and $E_n-E\simeq2\varepsilon\mu_n(\mu-\mu_n)$, so

$$\Gamma(\beta)\simeq\frac{(-1)^n}{n!\,(\mu-\mu_n)}\simeq\frac{(-1)^n}{n!}\,\frac{2\varepsilon\mu_n}{E_n-E}.$$

Insert these three expressions into $G=(a/\varepsilon)\,C f_Wf_M$. The signs, $\varepsilon$ and $\Gamma(1+2\mu_n)$ cancel. With $n+1+2\mu_n=2L-n$, the residue yields

$$\psi_n(x)=\sqrt{\frac{2a\mu_n\,n!}{\Gamma(2L-n)}}\;z^{\mu_n}e^{-z/2}\,\mathcal L_n^{(2\mu_n)}(z),\qquad z=2Le^{-ax}.\tag{19}$$

The curvature $V''(0)=2Da^2$ defines the harmonic frequency $\omega_e=a\sqrt{2D/m}$. Equation (3) then gives $\hbar\omega_e=2\varepsilon L$ and $L=2D/\hbar\omega_e$. Expanding the square in (18) gives the levels measured from the bottom of the well:

$$E_n+D=\hbar\omega_e\left(n+\tfrac12\right)-\varepsilon\left(n+\tfrac12\right)^2.\tag{20}$$

## 9. Numerical illustration: a model iodine molecule

Model the iodine molecule $\mathrm I_2$, in its electronic ground state, as a nonrotating Morse oscillator. The coordinate $x$ is the displacement of the bond length from the minimum, and the model lets it range over the whole line. Each atom has the given mass 126.9 amu, so $m$ is the reduced mass, 63.45 amu.

Assume a harmonic wavenumber $\omega_e/2\pi c$ of 214.5 cm⁻¹ and a depth $D/hc$ of 12500 cm⁻¹, where $h=2\pi\hbar$ and $c$ is the speed of light. All results below belong to this model.

> **Predict.** Equal steps of $\hbar\omega_e$ would fill the depth $D$ in $L/2$ steps. Does the Morse well hold more levels than that, or fewer?

The relation $L=2D/\hbar\omega_e$ gives $L$ = 116.55. The range parameter $a=\omega_e\sqrt{m/2D}$ is 18.6 nm⁻¹, and $\varepsilon/hc$ is 0.920 cm⁻¹. By (18), the highest level has $n$ = 116, so the well holds 117 levels. This exceeds $L/2$ because the spacing $E_{n+1}-E_n=\hbar\omega_e-2\varepsilon(n+1)$ shrinks as $n$ rises.

| $n$ | $\mu_n$ | Binding energy $-E_n/hc$ (cm⁻¹) |
|---|---|---|
| 0 | 116.05 | 12393.0 |
| 1 | 115.05 | 12180.3 |
| 10 | 106.05 | 10349.2 |
| 50 | 66.05 | 4014.5 |
| 116 | 0.050 | 0.0023 |

By (20), the ground level lies 107.0 cm⁻¹ above the bottom of the well, and the first spacing is 212.7 cm⁻¹.

Finally, evaluate (17) at $x=x'=0$ and $E=-D$, where $z=2L$, $\mu=L$ and $\beta=\tfrac12$:

$$G(0,0;-D)=\frac a\varepsilon\,\frac{(2L)^{2L}e^{-2L}}{\Gamma(1+2L)}\;{}_1F_1\!\left(\tfrac12;1+2L;2L\right)\Gamma\!\left(\tfrac12\right)U\!\left(\tfrac12,1+2L,2L\right).$$

With the integral (14) for $U$ and Euler's integrals for ${}_1F_1$ and the gamma function, the value is 1.12 × 10⁴ eV⁻¹ nm⁻¹.

> **Predict.** Is the ground-state term $\psi_0(0)^2/(E_0+D)$ larger or smaller than this value?

It is smaller, because $-D$ lies below the whole spectrum and every spectral contribution to $G(0,0;-D)$ is nonnegative. Equations (19) and (20) give 8500 eV⁻¹ nm⁻¹ for this term, or 76.1 % of the total. The excited levels and the continuum supply the remaining 23.9 %.